# Energy parameters, total-energy minimization and missing core orthogonality in LAPW: a program that tests the result

```python
"""
Result under test: in an LAPW basis that is not orthogonal to a semicore state,
the lowest eigenvalue, minimized over the energy parameter, goes to the
semicore level. Core projection, or a semicore local orbital with both levels
counted, puts the minimum at the valence level instead.

Model (hartree atomic units): H = -(1/2) d2/dx2 + V(x) on 0 < x < S,
P(0) = 0, P'(S) = 0, V = -V0 for x < R (sphere), V = 0 for R < x < S.
e_core, e_val : the two exact levels below zero
E_l           : energy parameter of u and its energy derivative udot
w1            : lowest LAPW eigenvalue
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
R, S, V0 = 2.5, 3.5, 2.3
L = S - R
N_OUT = 6          # even Legendre polynomials in the interstitial

# Gauss quadrature on the sphere and on the interstitial
nodes, weights = leggauss(300)
x_in, w_in = 0.5 * R * (nodes + 1), 0.5 * R * weights
x_out, w_out = R + 0.5 * L * (nodes + 1), 0.5 * L * weights
x_all = np.concatenate([x_in, x_out])
w_all = np.concatenate([w_in, w_out])
v_all = np.concatenate([np.full(x_in.size, -V0), np.zeros(x_out.size)])
y_out = (S - x_out) / L


def wave_number(energy):
    return np.sqrt(2 * (energy + V0))


def u_pair(energy, x):
    """u, u', udot, udot' inside the sphere."""
    k = wave_number(energy)
    s, c = np.sin(k * x), np.cos(k * x)
    return s, k * c, x * c / k, (c - k * x * s) / k


def matching(energy):
    """Zero when the logarithmic derivatives agree at R (energy < 0)."""
    k, q = wave_number(energy), np.sqrt(-2 * energy)
    return (k * np.cos(k * R) * np.cosh(q * L)
            + np.sin(k * R) * q * np.sinh(q * L))


def exact_state(energy):
    """Normalized exact eigenfunction on the quadrature points."""
    k, q = wave_number(energy), np.sqrt(-2 * energy)
    outside = np.sin(k * R) * np.cosh(q * L * y_out) / np.cosh(q * L)
    f = np.concatenate([np.sin(k * x_in), outside])
    return f / np.sqrt(np.sum(w_all * f * f))


def lapw_basis(E_l, lo_energy=None):
    """Values and slopes of the LAPWs, plus a local orbital if requested."""
    u, du, ud, dud = u_pair(E_l, x_in)
    uR, duR, udR, dudR = u_pair(E_l, R)
    match = np.array([[uR, udR], [duR, dudR]])
    values, slopes = [], []
    for n in range(N_OUT):
        p = Legendre.basis(2 * n)
        dp = p.deriv()
        a, b = np.linalg.solve(match, [p(1.0), -dp(1.0) / L])
        values.append(np.concatenate([a * u + b * ud, p(y_out)]))
        slopes.append(np.concatenate([a * du + b * dud, -dp(y_out) / L]))
    if lo_energy is not None:
        g, dg, _, _ = u_pair(lo_energy, x_in)
        gR, dgR, _, _ = u_pair(lo_energy, R)
        a, b = np.linalg.solve(match, [-gR, -dgR])
        f, df = g + a * u + b * ud, dg + a * du + b * dud
        norm = np.sqrt(np.sum(w_in * f * f))
        zero = np.zeros(x_out.size)
        values.append(np.concatenate([f / norm, zero]))
        slopes.append(np.concatenate([df / norm, zero]))
    return np.array(values), np.array(slopes)


def matrices(values, slopes):
    overlap = (values * w_all) @ values.T
    ham = (0.5 * (slopes * w_all) @ slopes.T
           + (values * w_all * v_all) @ values.T)
    return ham, overlap


def lowest_state(E_l):
    values, slopes = lapw_basis(E_l)
    e, c = eigh(*matrices(values, slopes))
    return e[0], c[:, 0] @ values


def w1(E_l):
    return lowest_state(E_l)[0]


def w1_projected(E_l, core):
    values, slopes = lapw_basis(E_l)
    ham, overlap = matrices(values, slopes)
    z = null_space((values @ (w_all * core))[None, :])
    return eigh(z.T @ ham @ z, z.T @ overlap @ z, eigvals_only=True)[0]


def two_level_sum(E_l, lo_energy):
    e = eigh(*matrices(*lapw_basis(E_l, lo_energy)), eigvals_only=True)
    return e[0] + e[1]


# exact levels from matching, checked by a sine-basis diagonalization
scan = np.linspace(-V0 + 1e-5, -1e-5, 2000)
f_scan = np.array([matching(e) for e in scan])
roots = [brentq(matching, scan[i], scan[i + 1], xtol=1e-14)
         for i in range(scan.size - 1) if f_scan[i] * f_scan[i + 1] < 0]
assert len(roots) == 2
e_core, e_val = roots
gap = e_val - e_core
core = exact_state(e_core)
valence = exact_state(e_val)

n_sine = 200
g = (np.arange(n_sine) + 0.5) * np.pi / S
minus, plus = g[:, None] - g[None, :], g[:, None] + g[None, :]
h_sine = np.diag(0.5 * g**2) - V0 * R / S * (
    np.sinc(minus * R / np.pi) - np.sinc(plus * R / np.pi))
e_sine, c_sine = eigh(h_sine)
# the potential step limits the sine basis to an error of order n_sine**-3
assert np.allclose(e_sine[:2], roots, atol=5e-6)
assert e_sine[2] > 0

# overlap of u with the core inside the sphere: quadrature against surface term
u, _, _, _ = u_pair(e_val, x_in)
uR, duR, _, _ = u_pair(e_val, R)
c_in, _, _, _ = u_pair(e_core, x_in)
cR, dcR, _, _ = u_pair(e_core, R)
overlap_quad = np.sum(w_in * c_in * u)
overlap_surface = 0.5 * (uR * dcR - cR * duR) / (e_val - e_core)
assert abs(overlap_quad - overlap_surface) < 1e-10
norms = np.sqrt(np.sum(w_in * c_in**2) * np.sum(w_in * u**2))
overlap_normed = overlap_quad / norms
assert abs(overlap_normed) > 1e-2
assert abs(np.sum(w_all * core * valence)) < 1e-10
core_leak = np.sum(w_out * core[x_in.size:]**2)
val_leak = np.sum(w_out * valence[x_in.size:]**2)

# LAPW reproduces each level when the parameter sits on it
assert abs(w1(e_core) - e_core) < 1e-8
assert abs(w1(e_val) - e_val) < 1e-8

# between the levels w1 falls steadily from the valence to the semicore level
fractions = np.linspace(-0.2, 1.2, 29)
w1_scan = np.array([w1(e_core + f * gap) for f in fractions])
between = (fractions > -1e-9) & (fractions < 1 + 1e-9)
assert np.all(np.diff(w1_scan[between]) > 0)
assert np.all(w1_scan > e_core - 1e-9)
assert abs(fractions[np.argmin(w1_scan)]) < 1e-9

# a numerical minimizer ends at the semicore level
# (the minimum is of fourth order, hence the loose tolerance on its place)
search = minimize_scalar(w1, bounds=(e_core - 0.2, e_val - 0.02),
                         method="bounded", options={"xatol": 1e-6})
assert abs(search.x - e_core) < 0.02
assert abs(search.fun - e_core) < 1e-6

# near the valence level: local maximum, fourth-order law
shift = 0.1
w_ref = w1(e_val)
low_side, high_side = w1(e_val - shift) - w_ref, w1(e_val + shift) - w_ref
half_low = w1(e_val - shift / 2) - w_ref
half_high = w1(e_val + shift / 2) - w_ref
assert max(low_side, high_side, half_low, half_high) < 0
ratio = (low_side + high_side) / (half_low + half_high)
assert 12 < ratio < 20      # 16 in the limit of small shifts

# sum rule for one trial state, weights taken from the sine-basis eigenstates
f_demo = 0.7
E_demo = e_core + f_demo * gap
w_demo, psi = lowest_state(E_demo)
sines = np.sqrt(2 / S) * np.sin(np.outer(g, x_all))
level_weights = (c_sine.T @ (sines @ (w_all * psi)))**2
lowering = gap * np.sum(w_all * core * psi)**2
raising = np.sum((e_sine[2:] - e_val) * level_weights[2:])
# tolerance: the sine basis is finite and psi has a curvature jump at R
assert abs(e_val - lowering + raising - w_demo) < 2e-4

# cure 1: core projection; cure 2: semicore local orbital, both levels counted
proj_scan = np.array([w1_projected(e_core + f * gap, core) for f in fractions])
assert np.all(proj_scan > e_val - 1e-9)
assert abs(fractions[np.argmin(proj_scan)] - 1) < 1e-9
assert abs(w1_projected(e_val, core) - e_val) < 1e-8
lo_fractions = fractions[fractions > 0.19]   # LO degenerates at E_l = e_core
lo_scan = np.array([two_level_sum(e_core + f * gap, e_core)
                    for f in lo_fractions])
assert np.all(lo_scan > e_core + e_val - 1e-9)
assert abs(lo_fractions[np.argmin(lo_scan)] - 1) < 1e-9
assert abs(two_level_sum(e_val, e_core) - e_core - e_val) < 1e-8

true_total = 2 * e_core + 2 * e_val
naive_total = 2 * e_core + 2 * search.fun
assert naive_total < true_total - 0.1

print(f"sphere radius R = {R} bohr, cell edge S = {S} bohr")
print(f"well depth V0 = {V0} hartree, outside polynomials = {N_OUT}")
print(f"semicore level e_c = {e_core:.6f} hartree")
print(f"valence level e_v = {e_val:.6f} hartree")
print(f"gap e_v - e_c = {gap:.6f} hartree = {gap * HARTREE_EV:.2f} eV")
print(f"third level (sine basis) = {e_sine[2]:.4f} hartree")
print(f"semicore weight outside sphere = {core_leak:.4f}")
print(f"valence weight outside sphere = {val_leak:.4f}")
print(f"normalized sphere overlap <c|u(e_v)> = {overlap_normed:.5f}")
print("Scan, energies in hartree; fraction = (E_l - e_c)/(e_v - e_c)")
print("fraction   E_l       w1        core weight  projected w1")
for f in (-0.2, 0.0, 0.2, 0.4, 0.6, 0.7, 0.8, 0.9, 1.0, 1.1, 1.2):
    E_l = e_core + f * gap
    energy, state = lowest_state(E_l)
    weight = np.sum(w_all * core * state)**2
    print(f"{f:5.1f}  {E_l:9.5f}  {energy:9.5f}  {weight:9.5f}"
          f"  {w1_projected(E_l, core):11.6f}")
print("With semicore local orbital: (w1 + w2) - (e_c + e_v)")
for f in (0.2, 0.4, 0.6, 0.8, 1.0, 1.2):
    excess = two_level_sum(e_core + f * gap, e_core) - e_core - e_val
    print(f"fraction {f:.1f}: excess = {1e3 * excess:.5f} millihartree")
print(f"Sum rule at fraction {f_demo}: w1 = {w_demo:.5f} hartree")
print(f"  lowering by core weight = {lowering:.5f} hartree")
print(f"  raising by upper levels = {raising:.5f} hartree")
print(f"  two-shell estimate e_v - lowering = {e_val - lowering:.5f} hartree")
print(f"w1 change at E_l = e_v - {shift} hartree: {1e6*low_side:.2f} microhartree")
print(f"w1 change at E_l = e_v + {shift} hartree: {1e6*high_side:.2f} microhartree")
print(f"two-sided change, full shift / half shift = {ratio:.2f}")
print(f"minimizer ends at E_l = {search.x:.4f} hartree")
print(f"  with w1 = {search.fun:.6f} hartree")
print(f"true four-electron energy = {true_total:.5f} hartree")
print(f"naive minimized energy = {naive_total:.5f} hartree")
print(f"false gain = {true_total - naive_total:.5f} hartree"
      f" = {(true_total - naive_total) * HARTREE_EV:.2f} eV")
print("finished without a failed check")
```

It prints:

```
sphere radius R = 2.5 bohr, cell edge S = 3.5 bohr
well depth V0 = 2.3 hartree, outside polynomials = 6
semicore level e_c = -1.754046 hartree
valence level e_v = -0.320852 hartree
gap e_v - e_c = 1.433194 hartree = 39.00 eV
third level (sine basis) = 1.0622 hartree
semicore weight outside sphere = 0.0498
valence weight outside sphere = 0.3303
normalized sphere overlap <c|u(e_v)> = 0.15422
Scan, energies in hartree; fraction = (E_l - e_c)/(e_v - e_c)
fraction   E_l       w1        core weight  projected w1
 -0.2   -2.04068   -1.75307    0.99961     0.145949
  0.0   -1.75405   -1.75405    1.00000     0.011520
  0.2   -1.46741   -1.75187    0.99935    -0.119098
  0.4   -1.18077   -1.70344    0.98753    -0.226661
  0.6   -0.89413   -1.41105    0.92599    -0.293637
  0.7   -0.75081   -1.06012    0.85121    -0.310468
  0.8   -0.60749   -0.53859    0.70659    -0.318381
  0.9   -0.46417   -0.32120    0.00072    -0.320666
  1.0   -0.32085   -0.32085    0.00000    -0.320852
  1.1   -0.17753   -0.32092    0.00006    -0.320583
  1.2   -0.03421   -0.32152    0.00059    -0.315693
With semicore local orbital: (w1 + w2) - (e_c + e_v)
fraction 0.2: excess = 6.70980 millihartree
fraction 0.4: excess = 2.60834 millihartree
fraction 0.6: excess = 0.63479 millihartree
fraction 0.8: excess = 0.04898 millihartree
fraction 1.0: excess = -0.00000 millihartree
fraction 1.2: excess = 0.07484 millihartree
Sum rule at fraction 0.7: w1 = -1.06012 hartree
  lowering by core weight = 1.21994 hartree
  raising by upper levels = 0.48064 hartree
  two-shell estimate e_v - lowering = -1.54079 hartree
w1 change at E_l = e_v - 0.1 hartree: -54.99 microhartree
w1 change at E_l = e_v + 0.1 hartree: -18.71 microhartree
two-sided change, full shift / half shift = 19.10
minimizer ends at E_l = -1.7540 hartree
  with w1 = -1.754046 hartree
true four-electron energy = -4.14980 hartree
naive minimized energy = -7.01618 hartree
false gain = 2.86639 hartree = 78.00 eV
finished without a failed check
```
